# Irrep labels for orbitals in a non-orthogonal basis, with symmetry diagnostics

## What symmetry allows the answer to be

A label for a degenerate level cannot depend on arbitrary choices. Once the axes of the group are fixed, two such choices remain. Within the level, the \(d\) orbital columns \(C_s\) may be replaced by \(C_sQ\), with \(Q\) unitary. The atomic orbitals may also be replaced by invertible combinations, \(\phi'=\phi T\). The coefficients, the overlap matrix \(S\) and the matrix \(U(g)\) of a symmetry operation \(g\) then become
\[
C'=T^{-1}C,\qquad S'=T^\dagger ST,\qquad U'=T^{-1}UT .
\]
Consider
\[
D(g)=C_s^\dagger S\,U(g)\,C_s .
\]
The change of atomic basis leaves it unaltered:
\[
C_s^\dagger T^{-\dagger}\,T^\dagger ST\,T^{-1}UT\,T^{-1}C_s=C_s^\dagger SUC_s .
\]
The change within the level gives \(Q^\dagger DQ\), which has the same trace. So \(\operatorname{tr}D(g)\) survives both changes. The expression without overlap, \(C_s^\dagger UC_s\), becomes \(C_s^\dagger T^{-\dagger}T^{-1}UC_s\) and so depends on the choice of atomic basis unless \(T\) is unitary.

The traces give a valid label only if the level is mapped into itself by the group. That condition needs its own test, because traces can look correct when it fails.

## Action on the basis

Let \(G\) be a finite point group with orthogonal matrices \(R\), acting on spatial orbitals by \((g\psi)(\mathbf r)=\psi(R^{-1}\mathbf r)\). Spin-orbit coupling is absent. The basis must be closed under \(G\):
\[
g\phi_\mu=\sum_\nu\phi_\nu U_{\nu\mu}(g).
\]
An orbital with coefficient column \(c\) is then sent to one with column \(Uc\). Applying \(h\) and then \(g\) gives \(U(gh)=U(g)U(h)\).

An s function on atom \(A\) goes to the same s function on the image atom. For a p function \((\mathbf r-\mathbf A)_jf(|\mathbf r-\mathbf A|)\), use \(R^{-1}=R^T\):
\[
(R^T\mathbf r-\mathbf A)_j=[R^T(\mathbf r-R\mathbf A)]_j
=\sum_iR_{ij}(\mathbf r-R\mathbf A)_i .
\]
The radial factor depends on \(|\mathbf r-R\mathbf A|\), since \(R\) preserves lengths. Hence
\[
U_{(RA,i),(A,j)}=R_{ij}.
\]
For higher shells, \(R\) is replaced by the matrix that turns the shell's angular functions, in the ordering and normalization of the integral code.

Since \(g\) preserves volume, inner products are unchanged and
\[
U^\dagger SU=S,\qquad\text{equivalently}\qquad SU=U^{-\dagger}S. \tag{1}
\]

## Why a complete level gives a representation

Let \(FC=SC\varepsilon\) and \(C^\dagger SC=1\), where \(F\) is the Fock matrix. Suppose
\[
U^\dagger FU=F,\qquad\text{equivalently}\qquad FU=U^{-\dagger}F. \tag{2}
\]
For an orbital \(c\) of energy \(\varepsilon\), equations (2) and (1) give
\[
FUc=U^{-\dagger}Fc=\varepsilon U^{-\dagger}Sc=\varepsilon SUc .
\]
Thus \(Uc\) has the same energy. If \(C_s\) contains the whole eigenspace, \(UC_s=C_sM\) for some matrix \(M\), and multiplication by \(C_s^\dagger S\) gives \(M=D\). Then
\[
1=C_s^\dagger U^\dagger SUC_s=D^\dagger C_s^\dagger SC_sD=D^\dagger D,
\]
and \(U(g)U(h)C_s=C_sD(g)D(h)\). So \(D\) is a unitary representation.

To decompose it, take unitary irreps \(\Gamma,\Gamma'\) and form, for any matrix \(X\),
\[
A=\frac1{|G|}\sum_g\Gamma'(g)X\Gamma(g)^\dagger .
\]
Relabelling the sum gives \(\Gamma'(h)A=A\Gamma(h)\). By Schur's lemma \(A=0\) for inequivalent irreps, and \(A=(\operatorname{tr}X/d_\Gamma)1\) for \(\Gamma'=\Gamma\). Choosing \(X\) with a single unit element in row \(l\), column \(j\), yields
\[
\frac1{|G|}\sum_g\Gamma'_{kl}(g)\Gamma_{ij}(g)^*
=\frac{\delta_{\Gamma\Gamma'}\delta_{ki}\delta_{lj}}{d_\Gamma}. \tag{3}
\]
Setting \(l=k\), \(j=i\) and summing over \(i,k\) makes the characters \(\chi_\Gamma\) orthonormal under the group average. Since \(\operatorname{tr}D=\sum_\Gamma n_\Gamma\chi_\Gamma\),
\[
n_\Gamma=\frac1{|G|}\sum_g\chi_\Gamma(g)^*\operatorname{tr}D(g). \tag{4}
\]
The same orthonormality gives \(|G|^{-1}\sum_g|\operatorname{tr}D|^2=\sum_\Gamma n_\Gamma^2\).

## Weights and leakage

Equation (4) can be evaluated for any set of orbitals, invariant or not. Its meaning then follows from
\[
P_\Gamma=\frac{d_\Gamma}{|G|}\sum_g\chi_\Gamma(g)^*U(g).
\]
By (3), \(P_\Gamma\) leaves every partner function of \(\Gamma\) unchanged and annihilates those of other irreps. From (1), \(U(g)^\dagger S=SU(g^{-1})\), so \(P_\Gamma^\dagger S=SP_\Gamma\): the projector is orthogonal in the \(S\) metric. Therefore
\[
w_\Gamma=\operatorname{tr}(C_s^\dagger SP_\Gamma C_s)=d_\Gamma n_\Gamma\ge0,
\qquad \sum_\Gamma w_\Gamma=d .
\]
These are weights by symmetry type. They do not say whether the set is closed.

For closure, expand \(Uc_k\) in the full orthonormal set of orbitals. Its norm is one, so summing over \(k\in s\) gives
\[
d=\sum_{j\in s,\,k\in s}|c_j^\dagger SUc_k|^2+\sum_{j\notin s,\,k\in s}|c_j^\dagger SUc_k|^2 .
\]
The first sum is \(\|D\|^2\), the sum of squared moduli of the elements of \(D\). The second is the leakage,
\[
L(g)=d-\|D(g)\|^2 . \tag{5}
\]
It vanishes if and only if \(g\) maps the span into itself. Three cases show why it is needed.

**One partner missing.** For one partner of a \(d_\Gamma\)-dimensional irrep, \(D=\Gamma_{11}\). Equation (3) gives \(n_\Gamma=1/d_\Gamma\), \(w_\Gamma=1\) and mean leakage \(1-1/d_\Gamma\). A doublet cut in half has \(n_\Gamma=1/2\).

**Wrong partners paired.** Take the first partner from each of two orthogonal copies of the same two-dimensional irrep. Each contributes \(1/2\), so \(n_\Gamma=1\), which looks like a perfect label. The off-diagonal elements of \(D\) vanish, and the mean leakage is \(2-2\times\tfrac12=1\).

**Mixed irreps.** Let \(a_1,a_2\) belong to a one-dimensional irrep \(A\), and \(b_1,b_2\) to another, \(B\), all orthonormal. The pair \((a_1+b_1)/\sqrt2\), \((a_2+b_2)/\sqrt2\) has \(n_A=n_B=1\). For an operation with characters \(+1\) and \(-1\), all elements of \(D\) vanish and \(L=2\).

## How Fock error becomes leakage

Let \(j\) lie outside the set and \(k\) inside. Use \(c_j^\dagger F=\varepsilon_jc_j^\dagger S\) in the first term below, and \(U^{-\dagger}Fc_k=\varepsilon_kU^{-\dagger}Sc_k=\varepsilon_kSUc_k\) in the second:
\[
K_{jk}\equiv c_j^\dagger(FU-U^{-\dagger}F)c_k
=(\varepsilon_j-\varepsilon_k)\,c_j^\dagger SUc_k .
\]
When no outside orbital is degenerate with the set,
\[
L(g)=\sum_{j\notin s,\,k\in s}\frac{|K_{jk}|^2}{(\varepsilon_j-\varepsilon_k)^2}. \tag{6}
\]
This requires (1) but not (2). A small Fock asymmetry can therefore spoil labels of closely spaced levels while leaving isolated ones nearly pure. If a degenerate partner was left outside, (6) does not apply, and leakage occurs even with \(K=0\).

## Algorithm

```
input: S, F, C, energies, group operations, characters
build U(g) for all g
check C^dagger S C = 1 and U(g)U(h) = U(gh)
if U(g)^dagger S U(g) != S for some g:
    stop: inspect geometry, axes, basis and orbital order
H = { g : U(g)^dagger F U(g) = F }
if H is smaller than G:
    report broken symmetry; use the characters of H below
group sorted energies into levels; split at gaps > tolerance
for each level s:
    D(g) = C_s^dagger S U(g) C_s
    L(g) = d - ||D(g)||^2
    if L(g) is not negligible for some g in H:
        add neighbouring orbitals, or improve convergence; repeat
    else:
        compute all multiplicities n from the traces
        if sum(n) = 1: assign the irrep with n = 1
        else: report extra degeneracy; separate by projection
```

The set \(H\) is a subgroup: if \(g\) and \(h\) preserve \(F\), so does \(gh\), and a finite set of group elements closed under products contains its inverses.

Failure of the \(F\) test has several possible causes: an external field, unequal nuclear charges with equal basis functions, or a symmetry-broken density. Applying the same test to the one-electron Hamiltonian separates the first two from the third.

An extra degeneracy is resolved by diagonalizing \(W=C_s^\dagger SP_\Gamma C_s\). Because the span is invariant, \(C_sC_s^\dagger SP_\Gamma C_s=P_\Gamma C_s\), so
\[
W^2=C_s^\dagger SP_\Gamma P_\Gamma C_s=W .
\]
Its eigenvalues are 0 and 1; eigenvectors with eigenvalue 1 span the part of type \(\Gamma\). If \(n_\Gamma>1\), this isolates all copies together and does not choose between them.

The result \(\sum_\Gamma n_\Gamma>1\) means that \(G\) does not enforce the full degeneracy. A larger symmetry may do so. Varying a parameter that preserves \(G\) helps: if the level splits, no symmetry shared by the whole path enforces the degeneracy. These statements assume irreps that can be made real. With a real \(F\), a complex irrep and its conjugate have equal energies, so their pairing is no accident.

## Cost and stability

Let \(N\) be the number of basis functions. Forming \(SC\) once costs \(O(N^3)\) with dense matrices. Each \(U\) moves atomic blocks and mixes only within shells, so it should be applied without dense multiplication. The products \((SC_s)^\dagger(UC_s)\) cost \(O(Nd^2)\) per level and operation. Since \(\sum_sd_s=N\), all levels together cost at most \(O(|G|N^2d_{\max})\). The \(S\) and \(F\) tests cost \(O(|G|N^2)\) for bounded shell size.

Closure under the generators implies closure under \(G\). After it is established, one trace per class suffices. For a leaking set, traces within a class can differ, and the weights need the full sum.

Equation (5) subtracts nearly equal numbers. Since \(L\) is a squared amplitude, a rounding floor near \(10^{-14}\) hides amplitudes below about \(10^{-7}\). For finer resolution, form \(Z=UC_s-C_sD\) and evaluate \(\operatorname{tr}(Z^\dagger SZ)\). This equals \(L\), because \(Z^\dagger SZ=1-D^\dagger D\), but avoids the final subtraction.

The energy tolerance should err on the wide side. Merging two complete levels gives a closed set with \(\sum_\Gamma n_\Gamma>1\), which projection separates when the levels belong to different irreps; copies of the same irrep must be told apart by their energies. Too narrow a tolerance cuts a level and produces leakage.

## Worked example: a regular H6 ring

The ring is planar, with the 6-31G** basis (30 functions) and group D6h, of order 24. The C2′ axes pass through opposite atoms; this fixes the meaning of B1 and B2. For the rotation \(C_6^q\), the characters of A1, A2, B1, B2, E1, E2 are
\[
1,\;1,\;(-1)^q,\;(-1)^q,\;2\cos(q\pi/3),\;2\cos(2q\pi/3).
\]
For a twofold rotation about an in-plane axis at angle \(q\pi/6\) from an atom, they are
\[
1,\;-1,\;(-1)^q,\;-(-1)^q,\;0,\;0 .
\]
Multiplying an operation by inversion leaves g characters unchanged and reverses u characters.

### Labels at 100 pm

Restricted Hartree–Fock (RHF) gives these lowest four levels:

| Energy / eV | \(d\) | tr C6 | tr C2′ | tr i | Label |
|---:|---:|---:|---:|---:|---|
| −21.58 | 1 | 1 | 1 | 1 | A1g |
| −12.90 | 2 | 1 | 0 | −2 | E1u |
| 5.17 | 2 | −1 | 0 | 2 | E2g |
| 13.40 | 1 | −1 | 1 | −1 | B1u |

These energies belong to the 6-31G** basis. In cc-pVTZ the first two levels lie at −21.48 and −12.76 eV with the same labels. The virtual levels shift much more and change order: E2g 4.36, A1g 7.48, E1u 8.88, B1u 9.83 eV. With diffuse functions (aug-cc-pVDZ) the lowest virtual level is A1g. The six electrons fill the first two levels. For the second, inversion trace −2 means that both orbitals are odd. Two one-dimensional irreps could give a C6 trace of 2, 0 or −2, but not 1, so the level is E1u.

All 20 levels receive one label each, with leakage no larger than \(7.1\times10^{-15}\). The labels agree with energies from separate diagonalization in each symmetry block. For the six lowest orbitals, real-space quadrature reproduces the elements of \(D(g)\) within an absolute error of \(1.1\times10^{-5}\).

For the occupied E1u pair, the identity trace is 2.00 with \(S\) and 1.04 without it. One member alone gives \(n=0.50\) and mean leakage 0.50, as derived. A pair mixed from A1g and B1u orbitals gives multiplicities 1 and 1, yet its C6 leakage is 2.00.

### An accidental degeneracy

A scan in bond length, followed by root finding, locates an A1g–E1u crossing at 86.38 pm and 20.77 eV. The merged level has three orbitals, multiplicities 1 and 1, and negligible leakage. The mean squared trace is \(1^2+1^2=2\).

After an arbitrary rotation within the level, one orbital has weights 0.225 in A1g and 0.775 in E1u. This is no sign of broken symmetry, since any rotation is permitted in an exactly degenerate space. The A1g projection has eigenvalues 0, 0, 1 and recovers the singlet and the doublet.

The gap \(\varepsilon(\mathrm{A1g})-\varepsilon(\mathrm{E1u})\) is −0.207 eV at a bond length 1 pm shorter and +0.202 eV at one 1 pm longer. Its mean slope is
\[
\frac{0.202-(-0.207)}{2\ \mathrm{pm}}\approx0.20\ \mathrm{eV/pm}.
\]
Meanwhile, partners within each irrep remain degenerate to \(7\times10^{-13}\) eV. D6h holds throughout, so the degeneracy of A1g with E1u is not enforced by D6h. The crossing concerns virtual orbitals in this basis and is not a measured excitation energy. Its position is not converged with basis. At 86.38 pm the gap between the lowest virtual A1g and E1u levels is −1.55 eV in cc-pVDZ, where the sign changes between 100 and 120 pm. It is −1.80 eV in cc-pVTZ, where it is negative at 75, 100 and 120 pm as well.

### Broken spin symmetry at 170 pm

Unrestricted Hartree–Fock (UHF), started with \(\alpha\) and \(\beta\) spins on alternate atoms, converges 2.86 eV below RHF. The nuclei still form a regular hexagon, and \(S\) passes all 24 tests. The \(\alpha\) Fock matrix is preserved by only 12 operations. Each of the other 12 changes at least one of its elements by 15.2 eV or more.

The 12 preserved operations form D3h. They are also the ones that preserve the overlap matrix when the atoms lie alternately at 102 and 98 pm from the centre. In that second case the \(S\) test already fails, which distinguishes distorted geometry from a broken density.

The other operations exchange the two spin densities. Let \(p_\alpha,p_\beta\) be the density matrices. Moving both densities by \(g\) moves the Fock operator with them:
\[
F_\alpha[Up_\alpha U^\dagger,Up_\beta U^\dagger]
=U^{-\dagger}F_\alpha[p_\alpha,p_\beta]U^{-1}.
\]
If \(g\) exchanges the densities, the left side is \(F_\alpha[p_\beta,p_\alpha]=F_\beta[p_\alpha,p_\beta]\). Using \(g^{-1}\), which also exchanges them, gives \(U^\dagger F_\alpha U=F_\beta\). The program tests this relation for all 12 operations.

The lowest \(\alpha\) orbital, at −14.70 eV, has weights 0.8864 in A1g and 0.1136 in B1u. Their C6 characters are \(+1\) and \(-1\), so
\[
\operatorname{tr}D(C_6)=0.8864-0.1136=0.7728,
\]
\[
L(C_6)=1-0.7728^2=0.4028 .
\]
Equation (6), evaluated from the Fock matrix, also gives 0.4028. Both parent irreps become A1′ in D3h, which is why the reduced symmetry lets them mix.

The next level, at −12.98 eV, is a pair with weights 1.4825 in E1u and 0.5175 in E2g. Both become E′ in D3h. To obtain its leakage, write \(C_6=C_2C_3^2\). The rotation \(C_3^2\) belongs to D3h and acts unitarily within the pair. The rotation \(C_2\) multiplies the E1u part by −1 and the E2g part by +1. It commutes with D3h, so by Schur's lemma \(D(C_2)\) is a multiple of the unit matrix:
\[
D(C_2)=\lambda\cdot1,\qquad \lambda=\tfrac12\operatorname{tr}D(C_2)=\frac{0.5175-1.4825}{2}=-0.4825 .
\]
Hence \(L(C_6)=2(1-0.4825^2)=1.534\), in agreement with the direct result.

In D3h every \(\alpha\) level is closed and has one label. Reporting the largest D6h weight as the label would hide the broken symmetry. The breaking belongs to this UHF determinant: the exact electronic Hamiltonian of the regular ring retains D6h symmetry. Hartree–Fock omits correlation, so the energy lowering compares two approximate solutions. The digits above hold for 6-31G**. In cc-pVTZ the lowering is 2.76 eV, the B1u weight is 0.1127, the two C6 leakages are 0.400 and 1.531, and the largest Fock element change under C6 is 13.8 eV.

The computed values behind these examples in the 6-31G** basis are listed in the table below.

## Table of computed values

```
RHF H6 bond length: 100.0 pm; basis functions: 30
RHF total energy: -88.3682 eV
Largest quadrature error in D(g): 1.1e-05
Level: energy/eV, size, label, traces for C6, C2prime, inversion
  1:  -21.5802, 1, A1g, 1.000, 1.000, 1.000
  2:  -12.8997, 2, E1u, 1.000, 0.000, -2.000
  3:    5.1721, 2, E2g, -1.000, 0.000, 2.000
  4:   13.4037, 1, B1u, -1.000, 1.000, -1.000
  5:   22.7510, 2, E1u, 1.000, 0.000, -2.000
  6:   24.7893, 1, A1g, 1.000, 1.000, 1.000
  7:   29.1688, 2, E2g, -1.000, 0.000, 2.000
  8:   37.3544, 1, B1u, -1.000, 1.000, -1.000
Number of levels labelled: 20
Largest leakage of a complete level: 7.1e-15
Identity trace of E1u pair: with S 2.0000, without S 1.0405
One partner alone: n = 0.5000, weight = 1.0000, mean leakage = 0.5000
Mixed pair multiplicities: A1g 1.0000, B1u 1.0000
Mixed pair leakage under C6: 2.0000
Crossing: A1g with E1u at 86.3821 pm
Crossing energy: 20.7744 eV; merged set size: 3
Energy spread in merged set: 1.1e-10 eV
Merged-set multiplicities: A1g 1.0000, E1u 1.0000
Group mean of squared trace: 2.0000
One arbitrarily rotated orbital, weights: A1g 0.2251, E1u 0.7749
Projection eigenvalues: 0.0000, 0.0000, 1.0000
Gap 1 pm below and above: -0.20688, 0.20227 eV
Largest partner splitting there: 6.8e-13 eV
UHF bond length: 170.0 pm
UHF energy below RHF: 2.8612 eV
Operations preserving alpha Fock matrix: 12 of 24
Smallest alpha Fock change for the others: 15.2353 eV
Alpha level 1: -14.7046 eV, size 1, D3h label A1'
  D6h weights: A1g 0.8864, B1u 0.1136
  C6 trace 0.7728, C6 leakage 0.4028
Alpha level 2: -12.9815 eV, size 2, D3h label E'
  D6h weights: E2g 0.5175, E1u 1.4825
  C6 trace 0.4825, C6 leakage 1.5345
Lowest alpha leakage from Fock error: 0.4028
Alternating radii: 102.0 and 98.0 pm
Operations preserving distorted overlap: 12
Smallest overlap change for the others: 0.0381
```
